# Linear vacuum divergence of the energy of a charged monolayer supercell: a program that tests the result

```python
"""
Result under test: a sheet with charge q per cell area A, repeated with period L
along z and neutralized by a uniform three-dimensional background, has energy
    E(L) = pi q^2 L / (6 A) + constant + O(1/L)      (Gaussian units, fixed A).
Symbols: K = e^2/(4 pi eps0) in eV nm, so that q = 1 means one elementary charge;
a = in-plane period of the hexagonal supercell, t = slab thickness,
eps = permittivity of the slab normal to its plane. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc

K = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HBAR2_OVER_M = sc.hbar**2 / sc.m_e / sc.e * 1e18


def lattice_lengths(vectors, cutoff):
    """Lengths of all nonzero lattice vectors up to the cutoff."""
    dual = np.linalg.inv(vectors).T
    limits = np.ceil(cutoff * np.linalg.norm(dual, axis=1)).astype(int)
    axes = [np.arange(-m, m + 1) for m in limits]
    integers = np.stack(np.meshgrid(*axes, indexing="ij"), -1)
    lengths = np.linalg.norm(integers.reshape(-1, len(vectors)) @ vectors, axis=1)
    return lengths[(lengths > 1e-9) & (lengths <= cutoff)]


def plane_vectors(a):
    return a * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])


def ewald_3d(a, L, alpha=2.0):
    """Unit point charges in a uniform volume background, energy per cell."""
    cell = np.zeros((3, 3))
    cell[:2, :2] = plane_vectors(a)
    cell[2, 2] = L
    volume = abs(np.linalg.det(cell))
    R = lattice_lengths(cell, 6.5 / alpha)
    G = lattice_lengths(2 * np.pi * np.linalg.inv(cell).T, 13 * alpha)
    potential = np.sum(erfc(alpha * R) / R)
    potential += 4 * np.pi / volume * np.sum(np.exp(-G**2 / (4 * alpha**2)) / G**2)
    potential -= 2 * alpha / np.sqrt(np.pi) + np.pi / (alpha**2 * volume)
    return 0.5 * K * potential


def ewald_2d(a, alpha=2.0):
    """One isolated plane of unit point charges in a planar background."""
    cell = plane_vectors(a)
    area = abs(np.linalg.det(cell))
    R = lattice_lengths(cell, 6.5 / alpha)
    G = lattice_lengths(2 * np.pi * np.linalg.inv(cell).T, 13 * alpha)
    potential = np.sum(erfc(alpha * R) / R)
    potential += 2 * np.pi / area * np.sum(erfc(G / (2 * alpha)) / G)
    potential -= 2 * alpha / np.sqrt(np.pi) + 2 * np.sqrt(np.pi) / (alpha * area)
    return 0.5 * K * potential


def solve_slab(L, t, eps, area, n=800):
    """Finite-volume Poisson solution: unit sheet charge at z=0 inside a slab."""
    h = L / n
    z = h * np.arange(n)
    face = z + h / 2
    eps_face = np.where(np.minimum(face, L - face) < t / 2, eps, 1.0)
    matrix = np.diag(eps_face + np.roll(eps_face, 1))
    i = np.arange(n)
    matrix[i, (i + 1) % n] -= eps_face
    matrix[(i + 1) % n, i] -= eps_face
    charge = np.full(n, -1.0 / n)
    charge[0] += 1.0
    phi = np.linalg.solve(matrix / h + 1.0 / n, 4 * np.pi * K * charge / area)
    return z, phi, 0.5 * charge @ phi


# Inputs: rough values for a two-dimensional silica sheet, and chosen values
a_primitive, repeats, t = 0.53, 4, 0.60
eps_el, eps_ion = 2.1, 3.9
breakdown, gap, binding, temperature = 10.0, 9.0, 3.0, 1000.0
a = repeats * a_primitive
A = np.sqrt(3) / 2 * a**2
slope = np.pi * K / (6 * A)
L0 = 4.0

# Field energy by quadrature and reciprocal column by explicit sum
field = lambda z: 2 * np.pi * K / A * (1 - 2 * z / L0)
field_energy = 2 * A / (8 * np.pi * K) * quad(lambda z: field(z)**2, 0, L0 / 2)[0]
Gz = 2 * np.pi * np.arange(1, 200001) / L0
column_energy = 2 * (2 * np.pi * K / (A * L0)) * np.sum(1 / Gz**2)
assert abs(field_energy - slope * L0) < 1e-10
assert abs(column_energy - slope * L0) < 1e-5  # truncated tail is about 1/N

# Point charges: full three-dimensional sums against planar constant plus law
plane_constant = ewald_2d(a)
assert abs(plane_constant - ewald_2d(a, 2.7)) < 1e-9
lengths = [1.0, 2.0, 4.0, 8.0, 16.0]
energies = [ewald_3d(a, L) for L in lengths]
split_shift = max(abs(ewald_3d(a, L, 2.7) - E) for L, E in zip(lengths, energies))
assert split_shift < 1e-9
G_plane = lattice_lengths(2 * np.pi * np.linalg.inv(plane_vectors(a)).T, 60.0)
lateral = [np.pi * K / A * np.sum((1 / np.tanh(G_plane * L / 2) - 1) / G_plane)
           for L in lengths]
for L, E, extra in zip(lengths, energies, lateral):
    assert abs(E - plane_constant - slope * L - extra) < 1e-8
ewald_slope = (energies[4] - energies[3]) / (lengths[4] - lengths[3])
slope_SI = sc.e**2 / (24 * sc.epsilon_0 * A * 1e-18) / sc.e * 1e-9
assert abs(ewald_slope - slope_SI) < 1e-8
L_zero = -plane_constant / slope
assert abs(ewald_3d(a, L_zero)) < 1e-6
E_scaled = ewald_3d(2 * a, 2 * L0)
assert abs(E_scaled - energies[2] / 2) < 1e-8

# Thick, asymmetric charge profile: direct integration of Gauss's law
n = 4000
h = L0 / n
z = (np.arange(n) - n // 2) * h


def bump(center, half_width):
    f = np.where(abs(z - center) < half_width,
                 np.cos(np.pi * (z - center) / (2 * half_width))**2, 0.0)
    return f / f.sum()


profile = 1.8 * bump(0.10, 0.20) - 0.8 * bump(-0.15, 0.15)
Ez = 4 * np.pi * K / A * np.cumsum(profile - 1.0 / n)
Ez -= Ez.mean()
profile_energy = A / (8 * np.pi * K) * np.sum(Ez**2) * h
used = profile != 0
zs, ps = z[used], profile[used]
thickness_term = -np.pi * K / A * (ps @ abs(zs[:, None] - zs[None, :]) @ ps)
dipole, second = ps @ zs, ps @ zs**2
moment_term = 2 * np.pi * K * (second - dipole**2) / (A * L0)
assert abs(moment_term) > 1e-3
assert abs(profile_energy - slope * L0 - thickness_term - moment_term) < 1e-5


# Dielectric slab: numerical Poisson equation against the closed form
def slab_energy(L, eps):
    return slope * L * (1 / eps + (1 - 1 / eps) * (1 - t / L)**3)


for L in (4.0, 8.0, 16.0):
    for eps in (eps_el, eps_ion):
        assert abs(solve_slab(L, t, eps, A)[2] / slab_energy(L, eps) - 1) < 1e-4
slab_slope = (solve_slab(16.0, t, eps_el, A)[2]
              - solve_slab(8.0, t, eps_el, A)[2]) / 8.0
assert abs(slab_slope / slope - 1) < 0.01  # remaining 1/L term is below 1 percent
shift_el = slab_energy(L0, eps_el) - slope * L0
shift_ion = slab_energy(L0, eps_ion) - slope * L0
shift_limit = -np.pi * K * t * (1 - 1 / eps_el) / (2 * A)
assert abs(solve_slab(160.0, t, eps_el, A, 1600)[2]
           - slope * 160.0 - shift_limit) < 0.003

# Field at the surface and voltages, checked on the numerical potential
zn, phi, _ = solve_slab(L0, t, eps_el, A)
surface_field = 2 * np.pi * K / A * (1 - t / L0)
half_sheet_drop = np.pi * K * t / (A * eps_el) * (1 - t / (2 * L0))
vacuum_drop = np.pi * K * L0 / (2 * A) * (1 - t / L0)**2
surface = int(round(t / 2 / (zn[1] - zn[0])))
numeric_field = (phi[surface] - phi[surface + 1]) / (zn[1] - zn[0])
assert abs(numeric_field / surface_field - 1) < 0.005  # half a grid step away
assert abs(phi[0] - phi[surface] - half_sheet_drop) < 1e-4
assert abs(phi[surface] - phi[len(phi) // 2] - vacuum_drop) < 1e-4


# Spill of an excess electron into the well formed by the positive background
def zero_point(L):
    return 0.5 * np.sqrt(4 * np.pi * K * HBAR2_OVER_M / (A * L))


def vacuum_level_depth(L):
    return np.pi * K * L / (2 * A) * (1 - t / L)**2 - zero_point(L)


L_spill = brentq(lambda L: vacuum_level_depth(L) - binding, 2.0, 40.0)
zn, phi, _ = solve_slab(L_spill, t, eps_el, A)
vacuum = (zn > t / 2) & (zn < L_spill - t / 2)
kinetic = HBAR2_OVER_M / (zn[1] - zn[0])**2
level = eigh_tridiagonal(phi[vacuum] + kinetic,
                         np.full(vacuum.sum() - 1, -kinetic / 2),
                         select="i", select_range=(0, 0))[0][0]
numeric_depth = np.interp(t / 2, zn, phi) - level
assert abs(numeric_depth - binding) < 0.02  # slab surface lies between grid nodes

boltzmann = np.exp(-slope * 1.0 / (sc.k * temperature / sc.e))

print(f"Coulomb constant e^2 (Gaussian): {K:.5f} eV nm")
print(f"Rough primitive period of silica sheet: {a_primitive:.2f} nm")
print(f"Supercell repeats along each in-plane vector: {repeats}")
print(f"Supercell period a: {a:.2f} nm")
print(f"Cell area A: {A:.4f} nm^2")
print(f"Slope pi e^2/(6A): {slope:.5f} eV/nm")
print(f"Slope from 3D Ewald sums, L = 8 to 16 nm: {ewald_slope:.5f} eV/nm")
print(f"Linear term at L = {L0:.0f} nm: {slope * L0:.4f} eV")
print(f"Field-energy quadrature at L = {L0:.0f} nm: {field_energy:.4f} eV")
print(f"Reciprocal column sum at L = {L0:.0f} nm: {column_energy:.4f} eV")
print(f"Planar point-lattice constant: {plane_constant:.4f} eV")
for L, E, extra in zip(lengths, energies, lateral):
    print(f"L = {L:.0f} nm: Ewald energy {E:.4f} eV, linear {slope * L:.4f} eV, "
          f"lateral remainder {extra:.1e} eV")
print(f"Largest shift on changing Ewald splitting: {split_shift:.1e} eV")
print(f"L where point-charge energy changes sign: {L_zero:.3f} nm")
print(f"Ewald energy with a and L both doubled from L = 4 nm: {E_scaled:.4f} eV")
print(f"Energy added by 1 nm of vacuum, linear term only, q = 2e: {4 * slope:.4f} eV")
print(f"Boltzmann factor per added nm, linear term only (large-L limit), q = e, {temperature:.0f} K: {boltzmann:.4f}")
print(f"Test profile dipole d: {dipole:.4f} e nm")
print(f"Test profile second moment M2: {second:.4f} e nm^2")
print(f"Test profile thickness term: {thickness_term:.4f} eV")
print(f"Test profile 1/L term at L = 4 nm: {moment_term:.4f} eV")
print(f"Test profile total energy at L = 4 nm: {profile_energy:.4f} eV")
print(f"Rough slab thickness t: {t:.2f} nm")
print(f"Rough permittivity, ions clamped: {eps_el:.1f}")
print(f"Rough permittivity, ions relaxed: {eps_ion:.1f}")
print(f"Screening shift at L = 4 nm, ions clamped: {shift_el:.4f} eV")
print(f"Screening shift at L = 4 nm, ions relaxed: {shift_ion:.4f} eV")
print(f"Screening shift for L to infinity, ions clamped: {shift_limit:.4f} eV")
print(f"Numerical slope with slab, L = 8 to 16 nm: {slab_slope:.5f} eV/nm")
print(f"Lateral-average field just outside slab at L = 4 nm, defect's own field included: {10 * surface_field:.2f} MV/cm")
print(f"Lateral-average field just inside slab surface, ions clamped, defect's own field included: {10 * surface_field / eps_el:.2f} MV/cm")
print(f"Rough breakdown field of silica: {breakdown:.0f} MV/cm")
print(f"Lateral-average voltage across half the sheet at L = 4 nm: {half_sheet_drop:.4f} V")
print(f"Rough band gap of silica: {gap:.0f} eV")
print(f"Lateral-average voltage from surface to mid-vacuum at L = 4 nm: {vacuum_drop:.4f} V")
print(f"Chosen electron binding below surface potential: {binding:.1f} eV")
print(f"Vacuum-well zero-point energy at spill: {zero_point(L_spill):.4f} eV")
print(f"Spill length L for an excess electron: {L_spill:.3f} nm")
print(f"Diagonalized depth of vacuum level there: {numeric_depth:.3f} eV")
print("tests ok")
```

Output:

```
Coulomb constant e^2 (Gaussian): 1.43996 eV nm
Rough primitive period of silica sheet: 0.53 nm
Supercell repeats along each in-plane vector: 4
Supercell period a: 2.12 nm
Cell area A: 3.8923 nm^2
Slope pi e^2/(6A): 0.19371 eV/nm
Slope from 3D Ewald sums, L = 8 to 16 nm: 0.19371 eV/nm
Linear term at L = 4 nm: 0.7748 eV
Field-energy quadrature at L = 4 nm: 0.7748 eV
Reciprocal column sum at L = 4 nm: 0.7748 eV
Planar point-lattice constant: -1.4309 eV
L = 1 nm: Ewald energy -1.0908 eV, linear 0.1937 eV, lateral remainder 1.5e-01 eV
L = 2 nm: Ewald energy -1.0392 eV, linear 0.3874 eV, lateral remainder 4.4e-03 eV
L = 4 nm: Ewald energy -0.6561 eV, linear 0.7748 eV, lateral remainder 4.6e-06 eV
L = 8 nm: Ewald energy 0.1187 eV, linear 1.5497 eV, lateral remainder 5.2e-12 eV
L = 16 nm: Ewald energy 1.6684 eV, linear 3.0993 eV, lateral remainder 0.0e+00 eV
Largest shift on changing Ewald splitting: 4.4e-16 eV
L where point-charge energy changes sign: 7.387 nm
Ewald energy with a and L both doubled from L = 4 nm: -0.3281 eV
Energy added by 1 nm of vacuum, linear term only, q = 2e: 0.7748 eV
Boltzmann factor per added nm, linear term only (large-L limit), q = e, 1000 K: 0.1056
Test profile dipole d: 0.3000 e nm
Test profile second moment M2: 0.0071 e nm^2
Test profile thickness term: 0.4795 eV
Test profile 1/L term at L = 4 nm: -0.0482 eV
Test profile total energy at L = 4 nm: 1.2061 eV
Rough slab thickness t: 0.60 nm
Rough permittivity, ions clamped: 2.1
Rough permittivity, ions relaxed: 3.9
Screening shift at L = 4 nm, ions clamped: -0.1566 eV
Screening shift at L = 4 nm, ions relaxed: -0.2223 eV
Screening shift for L to infinity, ions clamped: -0.1826 eV
Numerical slope with slab, L = 8 to 16 nm: 0.19288 eV/nm
Lateral-average field just outside slab at L = 4 nm, defect's own field included: 19.76 MV/cm
Lateral-average field just inside slab surface, ions clamped, defect's own field included: 9.41 MV/cm
Rough breakdown field of silica: 10 MV/cm
Lateral-average voltage across half the sheet at L = 4 nm: 0.3072 V
Rough band gap of silica: 9 eV
Lateral-average voltage from surface to mid-vacuum at L = 4 nm: 1.6795 V
Chosen electron binding below surface potential: 3.0 eV
Vacuum-well zero-point energy at spill: 0.1167 eV
Spill length L for an excess electron: 6.508 nm
Diagonalized depth of vacuum level there: 2.999 eV
tests ok
```
